# Spectrum of an Exchange-Coupled Phosphorus Donor Pair versus J/A

## Problem

Two identical phosphorus donors each bind one electron. The electron spins are \(\mathbf S_1,\mathbf S_2\) and the nuclear spins \(\mathbf I_1,\mathbf I_2\), all equal to 1/2. With energies divided by Planck's constant \(h\), so that every parameter is a frequency, the Hamiltonian is

\[
H=\nu_e(S_{1z}+S_{2z})-\nu_n(I_{1z}+I_{2z})+A(\mathbf S_1\!\cdot\!\mathbf I_1+\mathbf S_2\!\cdot\!\mathbf I_2)+J\,\mathbf S_1\!\cdot\!\mathbf S_2 .
\]

Take \(A>0\) and \(J>0\), so that exchange favours the singlet. Assume \(\nu_e\gg A\) and \(\nu_e\gg J\), and let the four nuclear arrangements be equally likely. The temperature is high, \(kT\gg h\nu_e\). The area of a line is defined as \(|\langle f|S_{1x}+S_{2x}|i\rangle|^2\), normalized so that all areas add up to 1.

Use the round model parameters \(A=120\) MHz, \(\nu_e=40\) GHz, \(\nu_n=25\) MHz and a Lorentzian full width at half maximum \(\Gamma=10\) MHz. Phosphorus enters through its nuclear spin 1/2.

1. Find the position and area of every electron spin resonance line for any \(J/A\).
2. For \(J\ll A\), which lines tell us the state of the other electron?
3. For \(J\gg A\), which pattern remains, and where has the rest of the spectrum gone?
4. At what exchange does the centre of the spectrum show a single maximum?

## Hints

**Hint 1.** A term such as \(S_{1+}I_{1-}\) changes the energy by about \(\nu_e\). What can be conserved if such terms are dropped?

**Hint 2.** Treat parallel and antiparallel nuclei separately. In one case the two electrons have the same resonance frequency. Which symmetry does the microwave drive then respect?

**Hint 3.** In the other case only \(|\uparrow\downarrow\rangle\) and \(|\downarrow\uparrow\rangle\) mix. Diagonalize a two-by-two matrix.

**Hint 4.** For question 3, compute the mean square offset of the lines from \(\nu_e\), weighted by area.

**Hint 5.** For question 4, add two equal Lorentzians and look for stationary points away from the midpoint.

## Solution

### Reduction to four electron problems

The transverse hyperfine terms exchange a unit of spin between an electron and its nucleus. Their matrix element is \(A/2\) and the energy mismatch is about \(\nu_e\), so they admix states with amplitude of order \(A/(2\nu_e)\) and shift levels on the scale \(A^2/(4\nu_e)=0.09\) MHz. We drop them. The nuclear projections \(m_1,m_2=\pm\tfrac12\) are then conserved, and

\[
H_{m_1m_2}=(\nu_e+Am_1)S_{1z}+(\nu_e+Am_2)S_{2z}+J\,\mathbf S_1\!\cdot\!\mathbf S_2 .
\]

The nuclear Zeeman energy is the same before and after an electron transition, so it cancels in the line frequencies.

For the normalization, note that \((S_{1x}+S_{2x})^2\) has trace \(4\times(\tfrac14+\tfrac14)=2\) over the four electron states. The trace counts each transition in both directions, so the squared matrix elements of one nuclear arrangement add up to 1. With four arrangements, each squared matrix element is divided by 4.

### Parallel nuclei

For \(m_1=m_2=m\), the Zeeman and hyperfine terms combine to \((\nu_e+Am)(S_{1z}+S_{2z})\). The eigenstates are the singlet \(S\) at \(-3J/4\) and the triplet states \(T_-,T_0,T_+\) at \(J/4\) plus \(-(\nu_e+Am)\), 0 and \(+(\nu_e+Am)\).

The drive is a component of the total spin and cannot connect triplet to singlet. Both allowed transitions, \(T_-\to T_0\) and \(T_0\to T_+\), have frequency \(\nu_e+Am\). The exchange energy \(J/4\) is common to all three triplet levels and cancels.

Each of the two transitions has squared matrix element \(\tfrac12\). The sum is 1, and division by 4 gives

\[
\text{offset }\pm\frac A2,\qquad\text{area }\frac14\text{ each, independent of }J .
\]

### Antiparallel nuclei

Take \(m_1=+\tfrac12\), \(m_2=-\tfrac12\). The hyperfine energies cancel in \(|\uparrow\uparrow\rangle\) and \(|\downarrow\downarrow\rangle\), where \(\mathbf S_1\!\cdot\!\mathbf S_2\) has the value \(\tfrac14\):

\[
E_{\uparrow\uparrow}=\frac J4+\nu_e,\qquad E_{\downarrow\downarrow}=\frac J4-\nu_e .
\]

In the middle block, \(S_{1z}S_{2z}\) contributes \(-J/4\). The transverse part of the exchange, \(\tfrac J2(S_{1+}S_{2-}+S_{1-}S_{2+})\), connects the two states. In the order \(|\uparrow\downarrow\rangle,|\downarrow\uparrow\rangle\),

\[
H_{\rm mid}=-\frac J4+\frac12\begin{pmatrix}A&J\\J&-A\end{pmatrix},\qquad
E_\pm=-\frac J4\pm\frac R2,\qquad R=\sqrt{A^2+J^2}.
\]

With \(\cos\theta=A/R\) and \(\sin\theta=J/R\), the eigenstates are

\[
|+\rangle=\cos\tfrac\theta2|\uparrow\downarrow\rangle+\sin\tfrac\theta2|\downarrow\uparrow\rangle,\qquad
|-\rangle=-\sin\tfrac\theta2|\uparrow\downarrow\rangle+\cos\tfrac\theta2|\downarrow\uparrow\rangle .
\]

Subtracting the energies and then \(\nu_e\) gives four offsets:

\[
\begin{aligned}
|\downarrow\downarrow\rangle\to|+\rangle:&\quad +\tfrac12(R-J), &
|+\rangle\to|\uparrow\uparrow\rangle:&\quad -\tfrac12(R-J),\\
|-\rangle\to|\uparrow\uparrow\rangle:&\quad +\tfrac12(R+J), &
|\downarrow\downarrow\rangle\to|-\rangle:&\quad -\tfrac12(R+J).
\end{aligned}
\]

The drive turns \(|\downarrow\downarrow\rangle\), and likewise \(|\uparrow\uparrow\rangle\), into \(\tfrac12(|\uparrow\downarrow\rangle+|\downarrow\uparrow\rangle)\) within the middle block. The squared matrix elements are therefore

\[
\tfrac14\left(\cos\tfrac\theta2\pm\sin\tfrac\theta2\right)^2=\tfrac14(1\pm\sin\theta)=\tfrac14\left(1\pm\frac JR\right),
\]

with the upper sign for \(|+\rangle\). We divide by 4 and add the equal contribution of the arrangement \(m_1=-\tfrac12,m_2=+\tfrac12\), which interchanges the donors and gives the same frequencies. The result is

\[
\begin{aligned}
\text{inner pair:}&\quad \pm\tfrac12(R-J),\quad\text{area }\tfrac18(1+J/R)\text{ each},\\
\text{outer pair:}&\quad \pm\tfrac12(R+J),\quad\text{area }\tfrac18(1-J/R)\text{ each}.
\end{aligned}
\]

Together with the parallel lines this answers question 1. Reversing the sign of \(J\) interchanges the two expressions for the positions and also those for the areas, so the high-temperature spectrum is unchanged.

For the model parameters the positive half of the antiparallel spectrum is as follows; the negative half is its mirror image.

| \(J/A\) | Inner offset (MHz) | Inner area | Outer offset (MHz) | Outer area |
|---:|---:|---:|---:|---:|
| 0.1 | 54.3 | 0.1374 | 66.3 | 0.1126 |
| 1 | 24.9 | 0.2134 | 144.9 | 0.0366 |
| 10 | 3.0 | 0.2494 | 1203.0 | 0.0006 |
| 20 | 1.5 | 0.2498 | 2401.5 | 0.0002 |

The parallel lines stay at \(\pm60\) MHz with area 0.25 each. As \(J/A\) grows, the inner pair moves to the centre and gains area, while the outer pair moves away and loses it.

The full 16-state Hamiltonian, with the transverse terms retained, was used to test these areas for \(J/A\) from 0.1 to 20. Within windows of \(\pm0.5\) MHz about the predicted positions, the largest deviation was \(6\times10^{-7}\) of the total area.

### Weak exchange: conditional lines

For \(J\ll A\), \(R\simeq A+J^2/(2A)\), so the positive offsets of the antiparallel lines are

\[
\frac{R\pm J}2\simeq\frac A2\pm\frac J2+\frac{J^2}{4A}.
\]

At \(J/A=0.1\) the last term is 0.300 MHz, and the actual shift from \(A/2\pm J/2\) is 0.299 MHz.

In this limit \(|+\rangle\) is nearly \(|\uparrow\downarrow\rangle\) and \(|-\rangle\) is nearly \(|\downarrow\uparrow\rangle\). The line near \(A/2+J/2\) is then \(|\downarrow\uparrow\rangle\to|\uparrow\uparrow\rangle\): electron 1 flips while its partner is up. The line near \(A/2-J/2\) is \(|\downarrow\downarrow\rangle\to|\uparrow\downarrow\rangle\): electron 1 flips while its partner is down. The lower group does the same for electron 2, conditional on electron 1. These assignments hold for \(m_1=+\tfrac12,m_2=-\tfrac12\); for the opposite nuclear arrangement the two electrons exchange roles. The line position thus gives the partner's orientation in both cases, but the nuclear arrangement must be known to say which electron flips. With that knowledge, the conditional lines are the basis of a controlled spin flip.

The condition is not perfect, because exchange mixes the middle states. The probability that the partner has its stated orientation in the middle state is

\[
P=\cos^2\tfrac\theta2=\frac12\left(1+\frac AR\right).
\]

It is 0.9975 at \(J/A=0.1\), 0.854 at \(J/A=1\) and 0.550 at \(J/A=10\). In the last case the middle states are nearly singlet and triplet, and it no longer makes sense to say which electron flips.

For identical donors, parallel nuclei give no conditional line, however weak the exchange. The two electrons are then resonant with each other, and their common frequency contains no \(J\). Real donors differ slightly in hyperfine coupling. The difference detunes the electrons by \(|A_1-A_2|/2\), which takes the place of \(A\) in the two-by-two problem, so conditional lines appear for parallel nuclei too once \(J\) is small compared with this detuning. If the donors are identical, or if \(J\) is still well above this detuning, an ensemble shows three lines in each hyperfine group, near \(A/2-J/2\), \(A/2\) and \(A/2+J/2\), with areas tending to \(\tfrac18,\tfrac14,\tfrac18\). This small 1:2:1 triplet has a different origin from the pattern at strong exchange. At \(J/A=0.1\) its neighbouring lines are about 6 MHz apart, less than \(\Gamma=10\) MHz, so they overlap strongly. In a single pair with known antiparallel nuclei the middle line is absent and the two conditional lines are \(J=12\) MHz apart. They show two maxima, but the tail of each still reaches about 15% of its peak height at the position of the other, so clean selective driving needs narrower lines or a larger \(J\).

### Strong exchange: three lines and the missing moment

For \(J\gg A\), the separation of the inner pair is

\[
R-J=\frac{R^2-J^2}{R+J}=\frac{A^2}{R+J}\simeq\frac{A^2}{2J}.
\]

The inner areas tend to \(\tfrac14\) each. If the doublet is not resolved, the areas at \(-A/2,0,+A/2\) are \(\tfrac14,\tfrac12,\tfrac14\), which is the 1:2:1 pattern.

Its meaning is simple. The difference \(\mathbf S_1-\mathbf S_2\) changes sign when the electron spins are interchanged, so it has no matrix elements within the triplet. There each spin acts as half the total spin, the hyperfine terms reduce to \(\tfrac A2(m_1+m_2)(S_{1z}+S_{2z})\), and the pair sees the mean hyperfine field \(A(m_1+m_2)/2\). Two of the four nuclear arrangements make this mean zero.

At \(J/A=20\) the estimate \(A^2/(2J)\) gives a central splitting of 3.000 MHz, against 2.998 MHz from diagonalization. The ratio of central to side area is 1.9988. The small deficit from 2 sits in the outer lines, whose areas follow from \(1-J/R\simeq A^2/(2J^2)\):

\[
\frac18\left(1-\frac JR\right)\simeq\frac{A^2}{16J^2}.
\]

These satellites are faint, but they are far away. The contribution of the antiparallel lines to the mean square offset is

\[
\begin{aligned}
M_{\rm anti}&=2\cdot\frac18\left[\frac{R+J}{R}\frac{(R-J)^2}{4}+\frac{R-J}{R}\frac{(R+J)^2}{4}\right]\\
&=\frac{(R+J)(R-J)}{16R}\left[(R-J)+(R+J)\right]=\frac{R^2-J^2}{8}=\frac{A^2}{8}.
\end{aligned}
\]

The parallel lines contribute \(2\cdot\tfrac14\cdot(A/2)^2=A^2/8\). The total is \(A^2/4=3600\) MHz\(^2\) for every \(J\) in the secular model. The underlying reason is that exchange commutes with the total spin that the field drives.

At \(J/A=20\) the three visible features carry only 1801 MHz\(^2\). The other half of the second moment lies in the satellites, although they hold about 0.03% of the area. A spectrum recorded over a narrow range would thus suggest that exchange had reduced the second moment, while in fact it has moved half of it out of range.

### When does the centre become one peak?

Measure frequency from the centre in units of \(\Gamma/2\), and place two equal Lorentzians at \(u=\pm b\), with \(b=(R-J)/\Gamma\). Their sum is

\[
\frac1{1+(u-b)^2}+\frac1{1+(u+b)^2}=\frac{2(c+w)}{(c+w)^2-4b^2w},\qquad c=1+b^2,\quad w=u^2 .
\]

Setting the derivative with respect to \(w\) to zero gives

\[
(c+w)^2-4b^2w-(c+w)\left[2(c+w)-4b^2\right]=0 .
\]

The terms in \(4b^2w\) cancel, leaving \((c+w)^2=4b^2c\), or \(w=2b\sqrt c-c\). Maxima away from the centre need \(w>0\), hence \(4b^2>1+b^2\), or \(b>1/\sqrt3\). There is a single maximum when

\[
R-J\le s,\qquad s=\frac{\Gamma}{\sqrt3}=5.774\text{ MHz}.
\]

Writing this as \(R\le J+s\) and squaring gives \(A^2\le2Js+s^2\), so

\[
J\ge\frac{A^2-s^2}{2s}=\frac{120^2-5.774^2}{2\times5.774}\text{ MHz}\simeq1244\text{ MHz},
\]

or 5.15 μeV. This is \(J/A\simeq10.4\). The derivation ignores the tails of the other lines. With all lines included, a test found two maxima at 0.97 of this exchange and one at 1.03 of it. The tails and the transverse hyperfine terms together raise the threshold by about 1 MHz, to 1245 MHz. The line shape matters far more: for Gaussian lines of the same full width, \(s=\Gamma/\sqrt{2\ln2}=8.49\) MHz and the threshold falls to about 844 MHz.

A single maximum does not yet mean peak heights of 1:2:1. At \(J/A=20\) each inner line is 1.499 MHz from the centre, which lowers the central height by the factor \(1+(2\times1.499/10)^2\simeq1.09\). The height ratio becomes \(1.9988/1.09\simeq1.83\). Overlapping tails add about the same height to every peak, which favours the smaller side peaks in proportion and brings the ratio to 1.82. The ratio 2 should be sought in the areas.

## Variation 1: a cold electron system

**Question.** Let the electrons be in thermal equilibrium at \(kT=h\nu_e\), which here means 1.92 K, with the nuclear arrangements still equally likely. Multiply each area by the population difference \(p_i-p_f\). What happens in the two limits?

**Solution.** At weak exchange, compare the antiparallel lines of the upper group. The outer one starts from \(|-\rangle\) and the inner one from \(|\downarrow\downarrow\rangle\). Since \(p_i-p_f=p_i(1-e^{-h\nu/kT})\) and the two frequencies are nearly equal, the ratio is governed by the initial populations:

\[
\frac{\text{outer}}{\text{inner}}\simeq\frac{1-J/R}{1+J/R}\,e^{-h\nu_e/kT}.
\]

At \(J/A=0.1\) this is \((0.1126/0.1374)\,e^{-1}\simeq0.30\), and diagonalization gives 0.302. The line with the partner down dominates because the partner is mostly down.

At strong exchange, each side line is the sum of two triplet transitions of equal area:

\[
\tfrac18\left[(p_{T_-}-p_{T_0})+(p_{T_0}-p_{T_+})\right]=\tfrac18(p_{T_-}-p_{T_+}).
\]

The middle population cancels. For antiparallel nuclei the inner pair passes through \(|+\rangle\), whose population cancels in the same way, and two arrangements contribute. At this temperature the area ratio therefore remains close to 2 when \(J\gg A\), provided that \(J\) is not close to \(\nu_e\), where the secular model fails (see Variation 2). It is not necessary that \(J\) be small compared with \(kT/h\): a larger \(J\) raises the singlet population, which lowers the central and side lines by nearly the same factor. The computed value at \(J/A=20\), for the line at \(+A/2\), is 1.996.

## Variation 2: exchange equal to the Zeeman frequency

**Question.** Does the 1:2:1 pattern survive if \(J\) is raised to \(\nu_e\)?

**Solution.** No. The energies of \(S\) and \(T_-\), which are \(-3J/4\) and \(J/4-\nu_e\), now coincide, so the transverse hyperfine terms can no longer be dropped. The part that connects singlet and triplet is

\[
\frac A2(\mathbf S_1-\mathbf S_2)\!\cdot\!(\mathbf I_1-\mathbf I_2).
\]

It also connects the nuclear singlet \(s\) with the nuclear triplet states \(t_+,t_0,t_-\), and it conserves the total projection. This leaves two couplings, \(T_-t_+\leftrightarrow S\,s\) and \(T_-s\leftrightarrow S\,t_-\). In each, the electron and nuclear difference operators both contribute a factor of magnitude \(\sqrt2\), and the transverse scalar product a factor \(\tfrac12\). The coupling is therefore \(\tfrac A2\cdot\tfrac12\cdot2=\tfrac A2\).

Measure energies from \(-3J/4\). The first pair has diagonal energies \(-A/2-\nu_n\) and 0, the second 0 and \(\nu_n\). For transitions to \(T_0\) with the same nuclear state, the offsets \(x\) from \(\nu_e\) obey

\[
(x+\nu_n)\left(x-\tfrac A2\right)=\tfrac{A^2}4,\qquad x(x+\nu_n)=\tfrac{A^2}4 .
\]

With \(A=120\) MHz and \(\nu_n=25\) MHz the roots are about 91 and \(-56\) MHz for the first equation, and 49 and \(-74\) MHz for the second. None lies within 2 MHz of \(-60\), 0 or 60 MHz.

The transitions \(T_-\to T_0\) carry half the total area, shared equally by four nuclear states. Two of these are displaced, so a quarter of the area leaves the pattern. The 16-state calculation finds 0.7500 of the area within 2 MHz of the three positions, against 0.9997 at \(J/A=20\). The loss is confined to the neighbourhood of the level crossing. Away from it, the coupling \(A/2\) shifts the lines only by about \(A^2/(4|J-\nu_e|)\), so the pattern requires \(J\gg A\) and \(|J-\nu_e|\gg A\). To bring the displaced lines back within 2 MHz, \(|J-\nu_e|\) must exceed about 1800 MHz, or \(15A\). The assumption \(J\ll\nu_e\) of the main problem satisfies the second condition, but the pattern also returns when \(J\) is well above \(\nu_e\). The numerical output lists the remaining values.

## Table of computed values

```
hyperfine coupling A = 120 MHz
electron Zeeman frequency = 40000 MHz
nuclear Zeeman frequency = 25 MHz
Lorentzian full width = 10 MHz
parallel-nuclei lines: +-60.0 MHz, area 0.25 each
antiparallel nuclei: offsets in MHz, area of each line,
P = probability of stated partner orientation
  J/A   J(MHz)   inner     outer   a_inner  a_outer    P
  0.1     12.0   54.299    66.299   0.13744  0.11256  0.9975
  0.3     36.0   44.642    80.642   0.16092  0.08908  0.9789
  1.0    120.0   24.853   144.853   0.21339  0.03661  0.8536
  3.0    360.0    9.737   369.737   0.24359  0.00641  0.6581
 10.0   1200.0    2.993  1202.993   0.24938  0.00062  0.5498
 20.0   2400.0    1.499  2401.499   0.24984  0.00016  0.5250
weak J/A = 0.1: shifts from A/2 -+ J/2 = 0.2993, 0.2993 MHz
  estimate J^2/(4A) = 0.3000 MHz
strong J/A = 20: central splitting = 2.9981 MHz
  estimate A^2/(2J) = 3.0000 MHz
  central/side area ratio = 1.9988
  central/side height ratio = 1.819
second moment A^2/4 = 3600.0 MHz^2
  visible three-line part = 1801.1 MHz^2
largest splitting with one maximum = 5.774 MHz
merging exchange J = 1244.2 MHz
  same in micro-eV = 5.146
  merging J/A = 10.37
maxima at 0.97 and 1.03 of merging J = [2, 1]
temperature with kT = h nu_e: 1.920 K
  weak: outer/inner upper-line ratio = 0.3018
  strong: central/side area ratio = 1.9962
full model: largest area error = 6.0e-07
  hyperfine scale A^2/(4 nu_e) = 0.090 MHz
  area within 2 MHz of pattern, J/A=20: 0.9997
  area within 2 MHz of pattern, J=nu_e: 0.7500
```
